# A failing check and its repair

Subject: Why all-electron NMR shieldings need the radial function r du/dr.

```python
"""
Result under test: in all-electron augmented-wave NMR shieldings the first-order orbital
G p psi, with G over all states (occupied ones included), equals r*u_l in channels l+1
and l-1.  In channel l+1 its nuclear cusp is absent from every energy-linearised radial
function but present in r du/dr, so adding r du/dr removes the slow convergence.

Symbols (Hartree atomic units): u = P/r radial function, Z nuclear charge,
S sphere radius (hard wall), l occupied and lam response angular momentum,
eps orbital energy, E0 linearisation energy, N number of local orbitals (regular
solutions vanishing at S), k wave number of the first omitted local orbital.
Shielding of a filled shell, with response functions g+ and g-:
sigma = (2 alpha^2/3) * integral u_l [(l+1)^2 g+ - l^2 g-] dr.
"""
import numpy as np
import sympy as sp
from scipy.constants import fine_structure
from scipy.linalg import eigh
from scipy.special import erf, eval_legendre, roots_legendre
from sympy.physics.hydrogen import R_nl

Z, KAPPA, S = 10.0, 1.0, 2.0
E_LIN = 0.0
SOFT = 0.1
M, Q = 200, 320
PPM = 2 * fine_structure**2 / 3 * 1e6

# ---------- polynomial basis that vanishes at r = 0 and r = S ----------
x, wx = roots_legendre(Q)
r, w = S * (x + 1) / 2, S * wx / 2
j = np.arange(1, M + 1)
leg = np.array([eval_legendre(n, x) for n in range(M + 2)])
chi = (leg[:-2] - leg[2:]) / np.sqrt(2 * (2 * j + 1))[:, None]
slope = -np.sqrt((2 * j + 1) / 2) * 2 / S
dchi = slope[:, None] * leg[1:-1]
dchi_wall = slope


def potential(soft):
    nucleus = 1.0 if soft is None else erf(r / soft)
    return -Z * nucleus / r + (Z - 1) * (1 - np.exp(-KAPPA * r)) / r


def channel(lam, soft=None):
    """Eigenvalues, functions P, derivatives P', and P'(S) in one channel."""
    v = potential(soft) + lam * (lam + 1) / (2 * r**2)
    ham = 0.5 * (dchi * w) @ dchi.T + (chi * (w * v)) @ chi.T
    ovl = (chi * w) @ chi.T
    e, c = eigh((ham + ham.T) / 2, (ovl + ovl.T) / 2)
    return e, c.T @ chi, c.T @ dchi, c.T @ dchi_wall


class Response:
    """First-order equation for one occupied shell and one response channel."""

    def __init__(self, l, index, lam, e_lin=E_LIN, soft=None):
        e0, f0, df0, _ = channel(l, soft)
        self.eps, P, dP = e0[index], f0[index], df0[index]
        self.e, F, dF, dF_wall = channel(lam, soft)
        if lam == l + 1:
            source = -(dP - (l + 1) * P / r)
            self.factor = (l + 1)**2
        else:
            source = -(dP + l * P / r)
            self.factor = -l**2
        self.gap = self.e - self.eps
        self.s = F @ (w * source)
        self.g = self.s / self.gap
        self.weight = F @ (w * P / r**2)
        self.inv_r = np.sum(w * P**2 / r)
        self.g_error = np.max(abs(self.g @ F - r * P)) / np.max(abs(r * P))
        # regular solution U at e_lin, scaled to U(S) = 1
        lift = (r / S)**(lam + 1)
        a = -(F @ (w * (potential(soft) - e_lin) * lift)) / (self.e - e_lin)
        U = lift + a @ F
        dU = (lam + 1) * lift / r + a @ dF
        beta = S * ((lam + 1) / S + a @ dF_wall)
        udot = (F @ (w * U)) / (self.e - e_lin)
        uddot = udot / (self.e - e_lin)
        rdu = F @ (w * (r * dU - beta * U))
        self.extra = {"udot": udot, "uddot": uddot, "rdu": rdu}
        self.F, self.U = F, U

    def value(self, n, names):
        """Variational shielding part: n local orbitals plus named functions."""
        T = np.array([self.extra[q][n:] for q in names])
        T = T / np.linalg.norm(T, axis=1)[:, None]
        y = np.linalg.solve((T * self.gap[n:]) @ T.T, T @ self.s[n:])
        total = self.weight[:n] @ self.g[:n] + self.weight[n:] @ (y @ T)
        return PPM * self.factor * total

    def exact(self):
        return PPM * self.factor * self.inv_r

    def error(self, n, names):
        return self.value(n, names) - self.exact()


LINEAR = ("udot",)
CONTROL = ("udot", "uddot")
CURED = ("udot", "rdu")

# ---------- angular weights from explicit currents ----------
X, Y, W = sp.symbols("x y z", real=True)
rad = sp.sqrt(X**2 + Y**2 + W**2)
q3, q5, q15 = sp.sqrt(3), sp.sqrt(5), sp.sqrt(15)
harmonics = {
    0: [sp.Integer(1)],
    1: [q3 * X, q3 * Y, q3 * W],
    2: [q15 * X * Y, q15 * Y * W, q15 * W * X, q15 * (X**2 - Y**2) / 2,
        q5 * (2 * W**2 - X**2 - Y**2) / 2]}
point = {X: 0, Y: 0, W: 2}
for l, family in harmonics.items():
    current = 0
    for H in family:
        low = rad**2 * sp.diff(H, X) / (2 * l + 1)
        high = X * H - low
        assert sp.simplify(sum(sp.diff(high, q, 2) for q in (X, Y, W))) == 0
        psi = sp.exp(-rad) * H / rad**l
        f = (rad**3 * high + rad**2 * low) / rad**(l + 1)
        current += (f * sp.diff(psi, X) - psi * sp.diff(f, X)).subs(point)
    expected = np.exp(-2.0) / 2 * (-(l + 1)**2 * 8 + l**2 * 4)
    assert abs(float(current) - expected) < 1e-10

# ---------- nuclear series from the radial equation ----------
t, Zs, E, v0, c1 = sp.symbols("t Z E v0 c1", positive=True)


def cusp(lam):
    """Relative linear coefficient of the regular solution."""
    u = t**lam * (1 + c1 * t)
    res = (-sp.diff(u, t, 2) / 2 - sp.diff(u, t) / t
           + lam * (lam + 1) * u / (2 * t**2) + (-Zs / t + v0 - E) * u)
    lead = sp.expand(sp.expand(res) * t**(1 - lam)).subs(t, 0)
    return sp.solve(lead, c1)[0]


def relative_linear(expr, power):
    poly = sp.expand(sp.expand(expr) / t**power)
    return sp.simplify(poly.coeff(t, 1) / poly.coeff(t, 0))


for l in (0, 1, 2):
    lam = l + 1
    u_high = t**lam * (1 + cusp(lam) * t)
    target = relative_linear(t * t**l * (1 + cusp(l) * t), lam)
    derivative = relative_linear(t * sp.diff(u_high, t), lam)
    assert E not in cusp(lam).free_symbols
    assert sp.simplify(target - derivative) == 0
    assert sp.simplify(target - cusp(lam)) != 0
    if l == 0:
        cusp_basis = float(cusp(lam).subs(Zs, Z))
        cusp_target = float(target.subs(Zs, Z))
        cusp_rdu = float(derivative.subs(Zs, Z))
ratio = sp.simplify(R_nl(2, 0, t, Zs) / sp.diff(R_nl(2, 1, t, Zs), t))
assert sp.simplify(sp.diff(ratio, t)) == 0

# ---------- first-order orbitals and shieldings ----------
sp_part = Response(0, 1, 1)
pd_part = Response(1, 0, 2)
ps_part = Response(1, 0, 0)
parts = (sp_part, pd_part, ps_part)
for part in parts:
    assert part.g_error < 1e-5
    full = PPM * part.factor * (part.weight @ part.g)
    assert abs(full / part.exact() - 1) < 1e-5

# scaling identity for r du/dr, with (r^2 V)' written for the point nucleus
dr2v = -1 - (Z - 1) * np.exp(-KAPPA * r) * (1 - KAPPA * r)
for part in parts:
    left = (part.extra["rdu"] * (part.e - E_LIN))[:60]
    right = (part.F @ (w * (2 * E_LIN - dr2v / r) * part.U))[:60]
    assert np.max(abs(left - right)) < 1e-5 * np.max(abs(right))

# slow convergence, the cure, and a control of equal size
for n in (8, 16, 40):
    slow = abs(sp_part.error(n, LINEAR))
    assert abs(sp_part.error(n, CURED)) < slow / 5
    assert abs(sp_part.error(n, CONTROL)) > slow / 2
for n in (8, 16):
    assert abs(pd_part.error(n, CURED)) < abs(pd_part.error(n, LINEAR)) / 3


def exponent(n1, n2):
    k1, k2 = np.sqrt(2 * sp_part.e[n1]), np.sqrt(2 * sp_part.e[n2])
    e1, e2 = sp_part.error(n1, LINEAR), sp_part.error(n2, LINEAR)
    return np.log(abs(e1 / e2)) / np.log(k2 / k1)


p_low, p_high = exponent(20, 40), exponent(40, 80)
assert p_low < p_high and 2.3 < p_high < 3.2

# another linearisation energy, and a smoothed nuclear charge
shifted = Response(0, 1, 1, e_lin=2.0)
assert abs(shifted.error(16, CURED)) < abs(shifted.error(16, LINEAR)) / 5
smooth = Response(0, 1, 1, soft=SOFT)
assert abs(smooth.error(40, LINEAR)) < 0.02 * abs(sp_part.error(40, LINEAR))

total_exact = sum(p.exact() for p in parts)
total_linear = sum(p.value(8, LINEAR) for p in parts)
total_cured = sum(p.value(8, CURED) for p in parts)
assert abs(total_cured - total_exact) < abs(total_linear - total_exact) / 3

# ---------- printed numbers ----------
print(f"nuclear charge Z = {Z:.0f}; screening = {KAPPA:.1f} bohr^-1")
print(f"sphere radius = {S:.1f} bohr; E0 = {E_LIN:.1f} hartree")
print(f"2s energy = {sp_part.eps:.4f} hartree")
print(f"2p energy = {pd_part.eps:.4f} hartree")
print(f"<1/r> 2s = {sp_part.inv_r:.5f} bohr^-1")
print(f"<1/r> 2p = {pd_part.inv_r:.5f} bohr^-1")
print(f"prefactor 2 alpha^2/3 = {PPM:.4f} ppm bohr")
print("p-channel relative linear coefficients at nucleus (bohr^-1):")
print(f"  linearised {cusp_basis:.1f}; r*u_s {cusp_target:.1f};"
      f" r du/dr {cusp_rdu:.1f}")
print(f"Lamb 2s = {sp_part.exact():.4f} ppm")
print(f"Lamb 2p = {pd_part.exact() + ps_part.exact():.4f} ppm")
print(f"  2p via d = {pd_part.exact():.4f}, via s = {ps_part.exact():.4f} ppm")
print("2s->p error in ppm: N, k (bohr^-1), linearised, +uddot, +r du/dr")
for n in (4, 8, 16, 20, 40, 80):
    k = np.sqrt(2 * sp_part.e[n])
    vals = [sp_part.error(n, q) for q in (LINEAR, CONTROL, CURED)]
    print(f"  {n:2d} {k:7.2f} {vals[0]:11.5f} {vals[1]:11.5f} {vals[2]:11.5f}")
for name, part in (("2p->d", pd_part), ("2p->s", ps_part)):
    print(f"{name} error in ppm: N, linearised, +uddot, +r du/dr")
    for n in (4, 8, 16):
        vals = [part.error(n, q) for q in (LINEAR, CONTROL, CURED)]
        print(f"  {n:2d} {vals[0]:11.5f} {vals[1]:11.5f} {vals[2]:11.5f}")
print(f"2s->p decay exponent in k, N 20 to 40 = {p_low:.3f}")
print(f"2s->p decay exponent in k, N 40 to 80 = {p_high:.3f}")
print(f"E0 = 2 hartree, N = 16: linearised {shifted.error(16, LINEAR):.5f},"
      f" +r du/dr {shifted.error(16, CURED):.5f} ppm")
print(f"smoothed nucleus ({SOFT:.1f} bohr), N = 40, linearised error ="
      f" {smooth.error(40, LINEAR):.2e} ppm")
print(f"total 2s+2p, Lamb = {total_exact:.4f} ppm")
print(f"total, N = 8, linearised = {total_linear:.4f} ppm")
print(f"total, N = 8, +r du/dr = {total_cured:.4f} ppm")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 144, in <module>
    u_high = t**lam * (1 + cusp(lam) * t)
                           ^^^^^^^^^
  File "check.py", line 134, in cusp
    return sp.solve(lead, c1)[0]
           ~~~~~~~~~~~~~~~~~~^^^
IndexError: list index out of range
```

Likely cause: The fault was in the program, not the physics. The unknown linear coefficient of the nuclear series was declared positive, but the true solution −Z/(λ+1) is negative, so the symbolic solver discarded it and returned an empty list. The coefficient is now declared real. No tested quantity or tolerance is changed, and the tests after this point had not yet been reached in the first run.

Repair:

```diff
@@ -123,5 +123,6 @@
 
 # ---------- nuclear series from the radial equation ----------
-t, Zs, E, v0, c1 = sp.symbols("t Z E v0 c1", positive=True)
+t, Zs = sp.symbols("t Z", positive=True)
+E, v0, c1 = sp.symbols("E v0 c1", real=True)
 
 
```

The mended program passes:

```
nuclear charge Z = 10; screening = 1.0 bohr^-1
sphere radius = 2.0 bohr; E0 = 0.0 hartree
2s energy = -5.7302 hartree
2p energy = -5.4269 hartree
<1/r> 2s = 2.31263 bohr^-1
<1/r> 2p = 2.32750 bohr^-1
prefactor 2 alpha^2/3 = 35.5009 ppm bohr
p-channel relative linear coefficients at nucleus (bohr^-1):
  linearised -5.0; r*u_s -10.0; r du/dr -10.0
Lamb 2s = 82.1005 ppm
Lamb 2p = 247.8847 ppm
  2p via d = 330.5129, via s = -82.6282 ppm
2s->p error in ppm: N, k (bohr^-1), linearised, +uddot, +r du/dr
   4    7.31   -31.69919   -28.51041    -1.32004
   8   14.02   -12.18681   -11.66660    -0.12622
  16   26.91    -3.15302    -3.10783    -0.00782
  20   33.27    -1.90697    -1.88832    -0.00299
  40   64.88    -0.34246    -0.34150    -0.00013
  80  127.84    -0.05224    -0.05220    -0.00000
2p->d error in ppm: N, linearised, +uddot, +r du/dr
   4   -21.20923   -17.62171    -0.35485
   8    -3.20093    -2.96950    -0.01557
  16    -0.27097    -0.26440    -0.00035
2p->s error in ppm: N, linearised, +uddot, +r du/dr
   4     1.61085     1.27287    -0.20903
   8     0.26695     0.24369    -0.01248
  16     0.02101     0.02044    -0.00025
2s->p decay exponent in k, N 20 to 40 = 2.571
2s->p decay exponent in k, N 40 to 80 = 2.772
E0 = 2 hartree, N = 16: linearised -3.15286, +r du/dr -0.01130 ppm
smoothed nucleus (0.1 bohr), N = 40, linearised error = 5.87e-06 ppm
total 2s+2p, Lamb = 329.9852 ppm
total, N = 8, linearised = 314.8644 ppm
total, N = 8, +r du/dr = 329.8309 ppm
all assertions hold
```
